# Ammonia on a Silanol Model: Two Hydrogen-Bond Orientations Compared: test program

```python
"""Result under test: in the complex of ammonia with H3SiOH, the orientation
O-H...N (silanol donates) is more stable than N-H...O (ammonia donates).
Monomers are rigid; q denotes geometry coordinates, x Cartesian positions,
E energy, g gradient. Calculations use Hartree and bohr, printed results
use eV and nm. The N-H...O contact is first held linear, then released.
Interaction energies are negative for binding. V is electrostatic potential.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
NM = BOHR * 1e9
HARTREE_J = const.physical_constants["Hartree energy"][0]
AMU = const.atomic_mass / const.m_e
SILANOL = ["Si", "O", "H", "H", "H", "H"]
AMMONIA = ["N", "H", "H", "H"]
COMPLEX = SILANOL + AMMONIA
TOL = 5e-4
density_cache = {}


def unit(v):
    return v / np.linalg.norm(v)


def molecule(symbols, xyz, basis="3-21g"):
    return gto.M(atom=[(s, tuple(map(float, r))) for s, r in zip(symbols, xyz)],
                 unit="Bohr", basis=basis, verbose=0)


def solve(symbols, xyz):
    mf = scf.RHF(molecule(symbols, xyz))
    mf.conv_tol = 1e-9
    key = tuple(symbols)
    mf.kernel(dm0=density_cache.get(key))
    assert mf.converged
    density_cache[key] = np.asarray(mf.make_rdm1())
    return mf


def forces_from(mf, first):
    """Energy gradient for atoms first, first+1, ... only."""
    mol = mf.mol
    shell, start = mol.aoslice_by_atom()[first, [0, 2]]
    nao = mol.nao_nr()
    dm = np.asarray(mf.make_rdm1()).ravel()
    packed = mol.intor("int2e_ip1", comp=3, aosym="s2kl",
                       shls_slice=(shell, mol.nbas) + (0, mol.nbas) * 3)
    full = lib.unpack_tril(packed.reshape(-1, nao * (nao + 1) // 2))
    rows = nao - start
    coulomb = full.reshape(3, rows, nao, nao * nao) @ dm
    exchange = np.matmul(dm, full.reshape(3, rows, nao * nao, nao))
    veff = np.zeros((3, nao, nao))
    veff[:, start:] = -(coulomb - 0.5 * exchange)
    worker = mf.nuc_grad_method()
    worker.get_veff = lambda *args, **kwargs: veff
    return worker.kernel(atmlst=list(range(first, mol.natm)))


def jacobian(build, q):
    h = 1e-5
    return np.array([(build(q + h * d) - build(q - h * d)).ravel() / (2 * h)
                     for d in np.eye(len(q))]).T


def energy_slope(symbols, build, q):
    first = 6 if len(symbols) == 10 else 0
    mf = solve(symbols, build(q))
    grad = forces_from(mf, first)
    return mf.e_tot, jacobian(build, q)[3 * first:].T @ grad.ravel()


def optimise(symbols, build, q, curvature, max_steps=25, stop=None):
    """Damped BFGS minimisation with a limited step length."""
    q = np.array(q, float)
    hess = curvature * np.eye(len(q))
    radius = 0.4
    energy, grad = energy_slope(symbols, build, q)
    steps = 0
    while np.abs(grad).max() > TOL and steps < max_steps:
        if stop is not None and stop(build(q)):
            break
        values, vectors = np.linalg.eigh(hess)
        move = -vectors @ ((vectors.T @ grad) / np.maximum(values, 0.002))
        move *= min(1.0, radius / np.linalg.norm(move))
        new_energy, new_grad = energy_slope(symbols, build, q + move)
        change = new_grad - grad
        hs = hess @ move
        shs = move @ hs
        sy = move @ change
        if sy < 0.2 * shs:
            mix = 0.8 * shs / (shs - sy)
            change = mix * change + (1 - mix) * hs
        hess += (np.outer(change, change) / (move @ change)
                 - np.outer(hs, hs) / shs)
        if new_energy < energy + 1e-7:
            q, energy, grad = q + move, new_energy, new_grad
            radius = min(0.6, 1.3 * radius)
        else:
            radius = 0.4 * np.linalg.norm(move)
        steps += 1
    return q, energy, np.abs(grad).max(), steps, hess


def build_silanol(q):
    r_sio, r_oh, a_oh, r_h1, a_h1, r_h2, a_h2, phi = q
    si = np.array([-r_sio, 0.0, 0.0])
    oh = r_oh * np.array([-np.cos(a_oh), np.sin(a_oh), 0.0])
    points = [si, np.zeros(3), oh]
    for r, a, p in ((r_h1, a_h1, np.pi), (r_h2, a_h2, phi), (r_h2, a_h2, -phi)):
        points.append(si + r * np.array([np.cos(a), np.sin(a) * np.cos(p),
                                         np.sin(a) * np.sin(p)]))
    return np.array(points)


def build_ammonia(q):
    r, a = q
    return np.array([np.zeros(3)] + [
        r * np.array([np.sin(a) * np.cos(p), np.sin(a) * np.sin(p), -np.cos(a)])
        for p in 2 * np.pi * np.arange(3) / 3])


# Isolated molecules
qs, e_silanol, slope_s, _, _ = optimise(
    SILANOL, build_silanol, [3.15, 1.82, 2.15, 2.8, 1.85, 2.8, 1.93, 1.05], 0.3)
qa, e_ammonia, slope_m, _, _ = optimise(AMMONIA, build_ammonia, [1.9, 1.25], 0.4)
assert max(slope_s, slope_m) <= TOL
silanol, ammonia = build_silanol(qs), build_ammonia(qa)
e_separate = e_silanol + e_ammonia


def frame(first, helper):
    """Orthonormal columns: first axis, projected helper, their cross product."""
    a = unit(first)
    b = unit(helper - a * (a @ helper))
    return np.column_stack((a, b, np.cross(a, b)))


def free_builder(reference):
    def build(q):
        n_pos = reference[0]
        rotated = Rotation.from_rotvec(q[3:]).apply(reference - n_pos)
        return np.vstack((silanol, n_pos + q[:3] + rotated))
    return build


to_si, to_h = unit(silanol[0]), unit(silanol[2])
outward = -unit(to_si + to_h)
side = unit(to_si - to_h)
normal = np.cross(outward, side)


def build_held(q):
    """Linear N-H...O: H...O length, two approach angles, ammonia spin."""
    r, alpha, beta, spin = q
    d = (np.cos(beta) * (np.cos(alpha) * outward + np.sin(alpha) * side)
         + np.sin(beta) * normal)
    e1 = unit(np.cross(normal, d))
    e2 = np.cross(d, e1)
    target = frame(-d, np.cos(spin) * e1 + np.sin(spin) * e2)
    body = frame(ammonia[1], np.array([0.0, 0.0, 1.0]))
    return np.vstack((silanol, (r + qa[0]) * d + ammonia @ (target @ body.T).T))


def contact(xyz, heavy, hydrogen, acceptor):
    a, b = xyz[heavy] - xyz[hydrogen], xyz[acceptor] - xyz[hydrogen]
    angle = np.degrees(np.arccos(np.clip(unit(a) @ unit(b), -1, 1)))
    return np.linalg.norm(b) * NM, angle


def describe(xyz):
    first = contact(xyz, 1, 2, 6)
    second = min((contact(xyz, 6, h, 1) for h in (7, 8, 9)), key=lambda c: c[0])
    if first[0] < 0.24 and first[1] > 130:
        kind = "silanol donor"
    elif second[0] < 0.27 and second[1] > 120:
        kind = "ammonia donor"
    else:
        kind = "other contact"
    return kind, first, second


# Orientation A, started with a tilted lone pair
pose = frame(-to_h, normal)
lone_pair_frame = frame(np.array([0.0, 0.0, 1.0]), np.array([1.0, 0.0, 0.0]))
start_a = silanol[2] + 3.5 * to_h + ammonia @ (pose @ lone_pair_frame.T).T
build_a = free_builder(start_a)
q_start = np.array([0, 0, 0, 0.35, 0.25, 0.2])
start_contact = describe(build_a(q_start))[1]
e_start, slope_start = energy_slope(COMPLEX, build_a, q_start)
direction = unit(np.array([1.0, -0.5, 0.3, 0.7, -0.4, 0.6]))
h_test = 0.01
e_plus = solve(COMPLEX, build_a(q_start + h_test * direction)).e_tot
e_minus = solve(COMPLEX, build_a(q_start - h_test * direction)).e_tot
numeric_slope = (e_plus - e_minus) / (2 * h_test)
assert abs(numeric_slope - slope_start @ direction) < 2e-5
q_a, e_a, slope_a, steps_a, hess_a = optimise(COMPLEX, build_a, q_start, 0.04)
xyz_a = build_a(q_a)
kind_a, contact_a, _ = describe(xyz_a)
assert slope_a <= TOL and kind_a == "silanol donor"

# Orientation B, held and then released
q_h, e_held, slope_h, steps_h, _ = optimise(
    COMPLEX, build_held, [4.0, 0.1, 0.15, 0.3], 0.03)
xyz_held = build_held(q_h)
held_contact = contact(xyz_held, 6, 7, 1)
assert slope_h <= TOL and held_contact[0] < 0.26
build_b = free_builder(xyz_held[6:])
q_b, e_free, slope_b, steps_b, _ = optimise(
    COMPLEX, build_b, [0, 0, 0, 0.01, 0.01, 0.01], 0.03, max_steps=16,
    stop=lambda xyz: describe(xyz)[0] != "ammonia donor")
xyz_free = build_b(q_b)
kind_free, free_first, free_second = describe(xyz_free)
assert e_free < e_held + 2e-5
assert e_a < e_free + 0.02 / EV
use_free = kind_free == "ammonia donor"
xyz_b, e_b = (xyz_free, e_free) if use_free else (xyz_held, e_held)
gap_small = (e_b - e_a) * EV
assert gap_small > 0.03


def counterpoise(xyz):
    """HF and frozen-core MP2 interaction energies in the complex basis."""
    hf, correlated, fields = [], [], []
    for ghosts, core in (((), 7), (range(6, 10), 6), (range(6), 1)):
        names = ["ghost-" + s if i in ghosts else s for i, s in enumerate(COMPLEX)]
        mf = scf.RHF(molecule(names, xyz, "def2-svp")).density_fit()
        hf.append(mf.kernel())
        assert mf.converged
        correlated.append(hf[-1] + mp.MP2(mf, frozen=core).kernel()[0])
        fields.append(mf)
    return (hf[0] - hf[1] - hf[2], correlated[0] - correlated[1] - correlated[2],
            fields)


hf_a, mp2_a, fields_a = counterpoise(xyz_a)
hf_b, mp2_b, _ = counterpoise(xyz_b)
gap = (mp2_b - mp2_a) * EV
assert mp2_a < 0 and gap > 0.05


def potential(mf, point):
    mol = mf.mol
    distances = np.linalg.norm(mol.atom_coords() - point, axis=1)
    with mol.with_rinv_origin(point):
        electrons = np.einsum("ij,ji", mf.make_rdm1(), mol.intor("int1e_rinv"))
    return np.sum(mol.atom_charges() / distances) - electrons


# Potentials of each molecule alone, with the partner's basis functions present,
# all at one distance from the named atom
probe = 0.20 / NM
n_xyz, nh_xyz = xyz_a[6], xyz_a[7:]
v_oh = potential(fields_a[1], xyz_a[2] + probe * to_h)
v_o = potential(fields_a[1], xyz_a[1] + probe * outward)
v_nh = potential(fields_a[2], nh_xyz[0] + probe * unit(nh_xyz[0] - n_xyz))
v_n = potential(fields_a[2], n_xyz + probe * unit(n_xyz - nh_xyz.mean(axis=0)))
assert v_oh > v_nh > 0 and v_n < 0
assert v_oh * abs(v_n) > v_nh * abs(v_o)


def relax_donor_bond(xyz, heavy, hydrogen, energy):
    """Parabolic relaxation of one X-H length, other atoms fixed."""
    u = unit(xyz[hydrogen] - xyz[heavy])
    h = 0.04
    sides = []
    for sign in (1, -1):
        moved = xyz.copy()
        moved[hydrogen] += sign * h * u
        sides.append(solve(COMPLEX, moved).e_tot)
    slope = (sides[0] - sides[1]) / (2 * h)
    stiffness = (sides[0] + sides[1] - 2 * energy) / h**2
    return -slope / stiffness * NM, slope**2 / (2 * stiffness) * EV


stretch_a, gain_a = relax_donor_bond(xyz_a, 1, 2, e_a)
donor_b = min((7, 8, 9), key=lambda i: np.linalg.norm(xyz_b[i] - xyz_b[1]))
stretch_b, gain_b = relax_donor_bond(xyz_b, 6, donor_b, e_b)
assert stretch_a > 0 and gain_a > 0 and gap > gain_b

# Curvatures along six mass-orthonormal motions of ammonia at A
masses = molecule(COMPLEX, xyz_a).atom_mass_list() * AMU
jac = jacobian(build_a, q_a)
mass_matrix = jac.T @ (np.repeat(masses, 3)[:, None] * jac)
_, motions = eigh(hess_a, mass_matrix)
curvatures = []
for motion in motions.T:
    amplitude = 0.08 / np.linalg.norm(motion)
    pair = [solve(COMPLEX, build_a(q_a + s * amplitude * motion)).e_tot
            for s in (1, -1)]
    curvatures.append((sum(pair) - 2 * e_a) / amplitude**2)
curvatures = np.array(curvatures)
negative = int(np.sum(curvatures < 0))
omega = np.sqrt(np.maximum(curvatures, 0))
zero_point_bound = 0.5 * omega.sum() * EV
assert gap > zero_point_bound

# Ideal-gas exchange with one site; adsorbed motions are one-dimensional
floor_mev = 2.0
omega_site = np.maximum(omega, floor_mev / 1000 / EV)
m_ammonia = masses[6:]
centred = ammonia - np.average(ammonia, axis=0, weights=m_ammonia)
inertia = sum(m * ((r @ r) * np.eye(3) - np.outer(r, r))
              for m, r in zip(m_ammonia, centred))
rot = 1 / (2 * np.linalg.eigvalsh(inertia))
pressure_torr = 1.0
pressure = pressure_torr * const.torr * BOHR**3 / HARTREE_J
coverage_rows = []
for temperature in (300.0, 600.0):
    kt = const.k * temperature / HARTREE_J
    q_rot = np.sqrt(np.pi * kt**3 / np.prod(rot)) / 3
    b_rot, c_rot = rot[0], rot[2]
    level_sum = sum((2 * j + 1) * np.exp(
        -(b_rot * j * (j + 1) + (c_rot - b_rot) * k * k) / kt)
        for j in range(61) for k in range(-j, j + 1)) / 3
    assert abs(q_rot / level_sum - 1) < 0.03
    wavelength = np.sqrt(2 * np.pi / (m_ammonia.sum() * kt))
    gas_states = kt / (pressure * wavelength**3)
    q_vib = np.prod(1 / (2 * np.sinh(omega_site / (2 * kt))))
    odds = np.exp(-mp2_a / kt) * q_vib / (q_rot * gas_states)
    coverage_rows.append((temperature, kt * np.log(gas_states) * EV,
                          odds / (1 + odds), np.exp(-gap / (kt * EV))))

print("Docking: RHF/3-21G, rigid molecules")
print("Final energies: counterpoise MP2/def2-SVP, frozen core")
print(f"Silanol Si-O length: {qs[0] * NM:.4f} nm")
print(f"Silanol O-H length: {qs[1] * NM:.4f} nm")
print(f"Silanol Si-O-H angle: {np.degrees(qs[2]):.1f} degrees")
print(f"Ammonia N-H length: {qa[0] * NM:.4f} nm")
hnh = np.degrees(np.arccos(unit(ammonia[1]) @ unit(ammonia[2])))
print(f"Ammonia H-N-H angle: {hnh:.1f} degrees")
print(f"Slope tolerance: {TOL:.1e} au")
print(f"Gradient test, formula: {slope_start @ direction:.6f} au")
print(f"Gradient test, differences: {numeric_slope:.6f} au")
print(f"A start H...N: {start_contact[0]:.4f} nm; angle {start_contact[1]:.1f} degrees")
print(f"A start interaction: {(e_start - e_separate) * EV:.4f} eV")
print(f"A steps: {steps_a}; largest final slope: {slope_a:.1e} au")
print(f"A final H...N: {contact_a[0]:.4f} nm; angle {contact_a[1]:.1f} degrees")
print(f"A docking interaction: {(e_a - e_separate) * EV:.4f} eV")
print(f"B held steps: {steps_h}; largest final slope: {slope_h:.1e} au")
print(f"B held H...O: {held_contact[0]:.4f} nm; angle {held_contact[1]:.1f} degrees")
print(f"B held docking interaction: {(e_held - e_separate) * EV:.4f} eV")
print(f"B released steps: {steps_b}; largest final slope: {slope_b:.1e} au")
print(f"B released contact: {kind_free}; converged: {bool(slope_b <= TOL)}")
print(f"Released O-H...N: {free_first[0]:.4f} nm, {free_first[1]:.1f} degrees")
print(f"Released N-H...O: {free_second[0]:.4f} nm, {free_second[1]:.1f} degrees")
print(f"Released N...Si distance: {np.linalg.norm(xyz_free[6]-xyz_free[0])*NM:.4f} nm")
print(f"B released docking interaction: {(e_free - e_separate) * EV:.4f} eV")
print(f"B used for comparison: {'released' if use_free else 'held linear'}")
print(f"Docking-level gap B minus A: {gap_small:.4f} eV")
print(f"A counterpoise HF interaction: {hf_a * EV:.4f} eV")
print(f"B counterpoise HF interaction: {hf_b * EV:.4f} eV")
print(f"A counterpoise MP2 interaction: {mp2_a * EV:.4f} eV")
print(f"B counterpoise MP2 interaction: {mp2_b * EV:.4f} eV")
gap_kj = gap * const.e * const.N_A / 1000
print(f"MP2 gap B minus A: {gap:.4f} eV = {gap_kj:.1f} kJ/mol")
print(f"Potential probe distance: {probe * NM:.2f} nm")
print(f"V outside silanol H: {v_oh * EV:.3f} V")
print(f"V outside ammonia H: {v_nh * EV:.3f} V")
print(f"V outside ammonia N: {v_n * EV:.3f} V")
print(f"V outside silanol O: {v_o * EV:.3f} V")
print(f"A donor-bond change: {stretch_a:.5f} nm; energy gain {gain_a:.4f} eV")
print(f"B donor-bond change: {stretch_b:.5f} nm; energy gain {gain_b:.4f} eV")
print("A motion energies: " + " ".join(f"{w * EV * 1000:.1f}" for w in omega) + " meV")
print(f"A motions with negative curvature: {negative}")
print(f"A zero-point bound, six motions: {zero_point_bound:.4f} eV")
print(f"Soft-motion floor for coverage: {floor_mev:.1f} meV")
print(f"Ammonia pressure: {pressure_torr:.1f} Torr")
for temperature, gas_cost, coverage, ratio in coverage_rows:
    print(f"{temperature:.0f} K: translational gas term {gas_cost:.3f} eV")
    print(f"{temperature:.0f} K: estimated site coverage {coverage:.2e}")
    print(f"{temperature:.0f} K: energy-only B/A weight {ratio:.2e}")
print("finished without a failed check")
```

It prints:

```
Docking: RHF/3-21G, rigid molecules
Final energies: counterpoise MP2/def2-SVP, frozen core
Silanol Si-O length: 0.1675 nm
Silanol O-H length: 0.0960 nm
Silanol Si-O-H angle: 126.8 degrees
Ammonia N-H length: 0.1003 nm
Ammonia H-N-H angle: 112.4 degrees
Slope tolerance: 5.0e-04 au
Gradient test, formula: 0.007540 au
Gradient test, differences: 0.007540 au
A start H...N: 0.1852 nm; angle 180.0 degrees
A start interaction: -0.5286 eV
A steps: 2; largest final slope: 2.6e-04 au
A final H...N: 0.1857 nm; angle 178.3 degrees
A docking interaction: -0.5732 eV
B held steps: 2; largest final slope: 2.7e-04 au
B held H...O: 0.2103 nm; angle 180.0 degrees
B held docking interaction: -0.2112 eV
B released steps: 1; largest final slope: 3.1e-04 au
B released contact: ammonia donor; converged: True
Released O-H...N: 0.3577 nm, 53.5 degrees
Released N-H...O: 0.2101 nm, 178.3 degrees
Released N...Si distance: 0.4200 nm
B released docking interaction: -0.2113 eV
B used for comparison: released
Docking-level gap B minus A: 0.3619 eV
A counterpoise HF interaction: -0.2596 eV
B counterpoise HF interaction: -0.0246 eV
A counterpoise MP2 interaction: -0.3307 eV
B counterpoise MP2 interaction: -0.0436 eV
MP2 gap B minus A: 0.2870 eV = 27.7 kJ/mol
Potential probe distance: 0.20 nm
V outside silanol H: 0.837 V
V outside ammonia H: 0.406 V
V outside ammonia N: -1.956 V
V outside silanol O: -1.139 V
A donor-bond change: 0.00216 nm; energy gain 0.0120 eV
B donor-bond change: 0.00033 nm; energy gain 0.0003 eV
A motion energies: 21.3 10.6 11.2 1.5 50.3 50.6 meV
A motions with negative curvature: 0
A zero-point bound, six motions: 0.0728 eV
Soft-motion floor for coverage: 2.0 meV
Ammonia pressure: 1.0 Torr
300 K: translational gas term 0.555 eV
300 K: estimated site coverage 4.03e-05
300 K: energy-only B/A weight 1.51e-05
600 K: translational gas term 1.200 eV
600 K: estimated site coverage 3.50e-07
600 K: energy-only B/A weight 3.88e-03
finished without a failed check
```
